# Quadrupole shift of a magnetic sextet and the Morin transition of hematite: verification in Python

```python
"""
Result under test: first-order quadrupole shift of a magnetic sextet,
    2*epsilon = Delta * (3 cos^2 theta - 1)/2,
for a 1/2 -> 3/2 nuclear transition in an axial electric field gradient (EFG).
Delta = e Q Vzz / 2 ; theta = angle between hyperfine field and EFG axis
a = magnetic spacing of excited levels ; b = splitting of ground doublet
2*epsilon = [(v6 - v5) - (v2 - v1)] / 2 from the line positions v1..v6
All energies are Doppler velocities in mm/s.
"""
import numpy as np
import sympy as sp
from sympy.physics.quantum.cg import CG

M_EXC = [sp.Rational(k, 2) for k in (3, 1, -1, -3)]
M_GND = [sp.Rational(1, 2), -sp.Rational(1, 2)]


def spin_matrices(m_values):
    """Exact Iz and Ix for a spin whose largest projection is m_values[0]."""
    spin, n = m_values[0], len(m_values)
    iz = sp.diag(*m_values)
    raising = sp.zeros(n, n)
    for k in range(n - 1):
        m = m_values[k + 1]
        raising[k, k + 1] = sp.sqrt(spin * (spin + 1) - m * (m + 1))
    return iz, (raising + raising.T) / 2


IZ_S, IX_S = spin_matrices(M_EXC)
IZ = np.array(IZ_S.tolist(), dtype=float)
IX = np.array(IX_S.tolist(), dtype=float)

# M1 coupling strengths between ground and excited substates
STRENGTH = np.zeros((2, 4))
for i, mg in enumerate(M_GND):
    for j, me in enumerate(M_EXC):
        if abs(me - mg) <= 1:
            c = CG(M_GND[0], mg, 1, me - mg, M_EXC[0], me).doit()
            STRENGTH[i, j] = float(c**2)


def p2(theta):
    return (3 * np.cos(theta)**2 - 1) / 2


def hamiltonian(delta, theta, a):
    i_n = np.cos(theta) * IZ + np.sin(theta) * IX
    return a * IZ + delta / 6 * (3 * i_n @ i_n - 15 / 4 * np.eye(4))


def sextet(delta, theta, a, b, isomer):
    """Positions and strengths of the six strongest lines, full matrix."""
    energy, vec = np.linalg.eigh(hamiltonian(delta, theta, a))
    lines = []
    for i, mg in enumerate((0.5, -0.5)):
        for k in range(4):
            weight = STRENGTH[i] @ vec[:, k]**2
            lines.append((weight, isomer + energy[k] + b * mg))
    lines.sort(reverse=True)
    chosen = sorted(lines[:6], key=lambda item: item[1])
    return (np.array([x[1] for x in chosen]),
            np.array([x[0] for x in chosen]))


def two_eps(v):
    return ((v[5] - v[4]) - (v[1] - v[0])) / 2


# ---- symbolic diagonal elements from the operator definition
th, D = sp.symbols('theta Delta', real=True)
in_s = sp.cos(th) * IZ_S + sp.sin(th) * IX_S
hq = D / 6 * (3 * in_s * in_s - sp.Rational(15, 4) * sp.eye(4))
half_shift = D / 2 * (3 * sp.cos(th)**2 - 1) / 2
for k, sign in enumerate((1, -1, -1, 1)):
    assert sp.simplify(hq[k, k] - sign * half_shift) == 0

# ---- a spin-1/2 level has no quadrupole energy in any direction
gz, gx = spin_matrices(M_GND)
g_n = sp.cos(th) * gz + sp.sin(th) * gx
assert sp.simplify(3 * g_n * g_n - sp.Rational(3, 4) * sp.eye(2)) \
    == sp.zeros(2, 2)

# ---- model parameters and the two given shifts
a, b, isomer = 3.5, 6.0, 0.30
given_high, given_low = -0.20, 0.41
delta = given_high / p2(np.pi / 2)
predicted_low = delta * p2(0.0)
reverse_low = given_high / p2(0.0) * p2(np.pi / 2)

# ---- line pattern: each line moves by +eps or -eps to first order
pattern = np.array([1, -1, -1, -1, -1, 1])
for angle in np.radians([0, 25, 50, 70, 90]):
    small = 1e-4
    v0, _ = sextet(0.0, angle, a, b, isomer)
    v1, _ = sextet(small, angle, a, b, isomer)
    slope = (v1 - v0) / small
    assert np.allclose(slope, pattern * p2(angle) / 2, atol=1e-4)

# ---- second-order level energies, and their cancellation in 2*epsilon
d_test = 0.05
for angle in np.radians([20, 50, 75, 90]):
    u2 = 3 * d_test**2 * np.sin(2 * angle)**2 / 16
    w2 = 3 * d_test**2 * np.sin(angle)**4 / 16
    second = np.array([-u2 - w2 / 2, u2 - w2 / 2,
                       -u2 + w2 / 2, u2 + w2 / 2]) / a
    first = d_test * p2(angle) / 2 * np.array([1, -1, -1, 1])
    zeeman = a * np.array([-1.5, -0.5, 0.5, 1.5])
    exact = np.linalg.eigvalsh(hamiltonian(d_test, angle, a))
    assert np.max(np.abs(exact - zeeman - first - second)) \
        < d_test**3 / a**2

# ---- third-order correction of the measured combination
d_test = 0.1
for angle in np.radians([20, 40, 75, 90]):
    v, _ = sextet(d_test, angle, a, b, isomer)
    bracket = np.sin(2 * angle)**2 + np.sin(angle)**4 / 4
    law = d_test * p2(angle) * (1 - 3 * d_test**2 / (8 * a**2) * bracket)
    assert abs(two_eps(v) - law) < 0.004 * d_test**3 / a**2

# ---- worked sextets, closed form at 90 degrees, exactness at 0 degrees
v_plane, s_plane = sextet(delta, np.pi / 2, a, b, isomer)
v_axis, s_axis = sextet(delta, 0.0, a, b, isomer)
r_minus = np.sqrt(a**2 - a * delta / 2 + delta**2 / 4)
r_plus = np.sqrt(a**2 + a * delta / 2 + delta**2 / 4)
assert abs(two_eps(v_plane) - (r_minus - r_plus)) < 1e-12
assert abs(two_eps(v_axis) - predicted_low) < 1e-12
assert np.allclose(s_axis / s_axis[2], [3, 2, 1, 1, 2, 3])
v_free, _ = sextet(0.0, 0.0, a, b, isomer)
line_error = np.max(np.abs(
    v_plane - v_free - pattern * delta * p2(np.pi / 2) / 2))
mixing_error = two_eps(v_plane) - given_high


# ---- threefold axis makes the EFG axial (point charges, arbitrary places)
def efg(charges, places):
    total = np.zeros((3, 3))
    for q, r in zip(charges, places):
        r2 = r @ r
        total += q * (3 * np.outer(r, r) - r2 * np.eye(3)) / r2**2.5
    return total


def asymmetry(tensor):
    w = np.linalg.eigvalsh(tensor)
    w = w[np.argsort(np.abs(w))]
    return abs((w[0] - w[1]) / w[2])


c3, s3 = np.cos(2 * np.pi / 3), np.sin(2 * np.pi / 3)
rot = np.array([[c3, -s3, 0], [s3, c3, 0], [0, 0, 1]])
base = [np.array([1.1, 0.3, 0.8]), np.array([-0.4, 1.5, -1.2])]
q_base = [-2.0, -1.5]
places = [np.linalg.matrix_power(rot, k) @ r for r in base for k in range(3)]
q_all = [q for q in q_base for k in range(3)]
tensor_c3 = efg(q_all, places)
off_axis = np.abs(tensor_c3 - np.diag(np.diag(tensor_c3))).max()
eta_c3, eta_low = asymmetry(tensor_c3), asymmetry(efg(q_base, base))
assert off_axis < 1e-12 and eta_c3 < 1e-10 and eta_low > 0.05

# ---- can rounding to two decimals account for the residual?
half = 0.005
from_high = sorted([(given_high + s * half) / p2(np.pi / 2)
                    for s in (-1, 1)])
from_low = [given_low - half, given_low + half]
common = [max(from_high[0], from_low[0]), min(from_high[1], from_low[1])]
assert common[0] < common[1]
residual = given_low - predicted_low
assert abs(mixing_error) < 0.1 * abs(residual)

# ---- tilt that would account for the residual if Delta = given_low
tilt_theta = np.arccos(np.sqrt((1 + 2 * given_high / given_low) / 3))
v_tilt, _ = sextet(given_low, tilt_theta, a, b, isomer)
assert abs(two_eps(v_tilt) - given_high) < 1e-3
zero_angle = np.arccos(np.sqrt(1 / 3))
v_zero, _ = sextet(delta, zero_angle, a, b, isomer)
assert abs(two_eps(v_zero)) < 1e-4


def row(values):
    return " ".join(f"{x:+.4f}" for x in values)


print(f"excited-level spacing a = {a:.2f} mm/s")
print(f"ground splitting b = {b:.2f} mm/s")
print(f"isomer shift = {isomer:.2f} mm/s")
print(f"given 2eps above transition = {given_high:+.2f} mm/s")
print(f"given 2eps below transition = {given_low:+.2f} mm/s")
print(f"angular factor at 90 deg = {p2(np.pi / 2):+.2f}")
print(f"angular factor at 0 deg = {p2(0.0):+.2f}")
print(f"Delta from upper phase = {delta:+.3f} mm/s")
print(f"predicted 2eps, spins along c = {predicted_low:+.3f} mm/s")
print(f"prediction, reverse assignment = {reverse_low:+.3f} mm/s")
print(f"ratio of given shifts = {given_low / given_high:.3f}")
print("lines without quadrupole term (mm/s):")
print(row(v_free))
print("lines, field at 90 deg, full matrix (mm/s):")
print(row(v_plane))
print("lines, field at 0 deg, full matrix (mm/s):")
print(row(v_axis))
print("relative line strengths at 0 deg:")
print(row(s_axis / s_axis[2]))
print(f"2eps at 90 deg, full matrix = {two_eps(v_plane):+.5f} mm/s")
print(f"2eps at 0 deg, full matrix = {two_eps(v_axis):+.5f} mm/s")
print(f"mixing correction to 2eps at 90 deg = {mixing_error:+.5f} mm/s")
print(f"largest single-line error at 90 deg = {line_error:.5f} mm/s")
print(f"residual, given minus predicted = {residual:+.3f} mm/s")
print(f"Delta range, upper phase = {from_high[0]:.3f} to "
      f"{from_high[1]:.3f} mm/s")
print(f"Delta range, lower phase = {from_low[0]:.3f} to "
      f"{from_low[1]:.3f} mm/s")
print(f"common Delta range = {common[0]:.3f} to {common[1]:.3f} mm/s")
print(f"theta for -0.20 if Delta = 0.41: {np.degrees(tilt_theta):.1f} deg")
print(f"angle of zero first-order shift = {np.degrees(zero_angle):.2f} deg")
print(f"EFG asymmetry with threefold axis = {abs(eta_c3):.1e}")
print(f"EFG asymmetry without it = {eta_low:.3f}")
print("checks complete")
```

Output:

```
excited-level spacing a = 3.50 mm/s
ground splitting b = 6.00 mm/s
isomer shift = 0.30 mm/s
given 2eps above transition = -0.20 mm/s
given 2eps below transition = +0.41 mm/s
angular factor at 90 deg = -0.50
angular factor at 0 deg = +1.00
Delta from upper phase = +0.400 mm/s
predicted 2eps, spins along c = +0.400 mm/s
prediction, reverse assignment = +0.100 mm/s
ratio of given shifts = -2.050
lines without quadrupole term (mm/s):
-7.9500 -4.4500 -0.9500 +1.5500 +5.0500 +8.5500
lines, field at 90 deg, full matrix (mm/s):
-8.0542 -4.3544 -0.8458 +1.6456 +5.1542 +8.4544
lines, field at 0 deg, full matrix (mm/s):
-7.7500 -4.6500 -1.1500 +1.3500 +4.8500 +8.7500
relative line strengths at 0 deg:
+3.0000 +2.0000 +1.0000 +1.0000 +2.0000 +3.0000
2eps at 90 deg, full matrix = -0.19976 mm/s
2eps at 0 deg, full matrix = +0.40000 mm/s
mixing correction to 2eps at 90 deg = +0.00024 mm/s
largest single-line error at 90 deg = 0.00441 mm/s
residual, given minus predicted = +0.010 mm/s
Delta range, upper phase = 0.390 to 0.410 mm/s
Delta range, lower phase = 0.405 to 0.415 mm/s
common Delta range = 0.405 to 0.410 mm/s
theta for -0.20 if Delta = 0.41: 84.8 deg
angle of zero first-order shift = 54.74 deg
EFG asymmetry with threefold axis = 2.3e-14
EFG asymmetry without it = 0.366
checks complete
```
